Au chain, 6s band: which way does the lattice Green's function move?

Question. I take an infinite monatomic Au chain and change one thing at a time: the hopping (by stretching), the site energy (by a gate), or the energy at which I look. Does the local density of states rise or fall, and does the coupling between distant sites grow or shrink? I want the sign and rough size by reasoning first, then the number.

Model and conventions

One orthogonal 6s orbital per atom, non-interacting electrons, site energy e₀, nearest-neighbour matrix element −t with t > 0. I write ε = E − e₀ and N = |n − m|. Densities of states are per site and per spin. My assumed hopping is t = 1.0 eV, and I model the stretch by an assumed drop to t′ = 0.9 eV with e₀ unchanged. All numbers below belong to this model.

The working result

The retarded function obeys, with η → 0⁺,

(ε + iη) G_nm + t (G_n+1,m + G_n−1,m) = δ_nm.

I try G_nm = A λ^N. Away from n = m this requires λ + 1/λ = −(ε + iη)/t. The two roots have product 1, and for η > 0 neither lies on the unit circle, because there λ + 1/λ would be real. I keep the root with |λ| < 1, so that G stays bounded. The equation at n = m then gives A = 1/[t(λ − 1/λ)].

Inside the band, |ε| < 2t, I set λ = exp(ika) with ε = −2t cos ka. A small η shifts ka by iη/(2t sin ka), so |λ| < 1 selects 0 < ka < π. Hence

G_nm = −i exp(ikaN)/(2t sin ka),
ρ = −Im G_nn/π = 1/[π√(4t² − ε²)].

Outside the band, |ε| > 2t, I write s = sign(ε) and cosh κa = |ε|/(2t) with κ > 0. Then λ = −s exp(−κa), and

G_nm = s(−s)^N exp(−κaN)/√(ε² − 4t²).

To compare changes I use the logarithmic sensitivity S = d ln(quantity)/d ln t. If S stayed constant, the quantity would be multiplied by (t′/t)^S.

Change 1: stretch at fixed filling

Reasoning. Since ρ dE = d(ka)/π, the filling per spin at zero temperature is ka/π at the Fermi level. Fixed filling therefore pins ka. The same number of states is squeezed into a narrower band, so ρ must rise. With ka fixed, ρ = 1/(2πt sin ka) gives S = −1 at every partial filling.

Calculation. I assume one electron per atom, which puts the Fermi level at ka = π/2, or ε = 0. There ρ goes from 0.159 to 0.177 eV⁻¹, a rise of 11.1 %.

Change 2: same stretch, but at fixed energy off centre

Reasoning. Now I hold ε = 1.5 eV. The band narrows as before, and in addition its upper edge moves towards my energy. Both push ρ up, so I expect the same sign as in change 1 but a larger size. Differentiating ρ at fixed ε gives

S = −4t²/(4t² − ε²) = −1/sin² ka.

At the starting point S = −2.29, which suggests a rise of 27.2 %. The magnitude of S grows as t falls, so the full step must exceed this estimate.

Calculation. The upper edge drops from 2.00 to 1.80 eV above e₀, so ε stays inside the band. I find ρ going from 0.241 to 0.320 eV⁻¹, a rise of 33.0 %. 

Change 3: gate the chain

Reasoning. I return to the unstretched chain and look at E = e₀. A uniform gate moves every site energy to e₀ + Δ while E and t stay put. The density of states has its minimum at the band centre, so either sign of Δ must raise it, and there is no linear term. Expanding gives a fractional rise Δ²/(8t²).

The phase of G_nm is different. From cos ka = Δ/(2t) I get ka = π/2 − arcsin(Δ/2t), so the phase between sites N apart changes by −N arcsin(Δ/2t). This is odd in Δ: raising the sites reduces the phase, lowering them increases it.

Calculation. For Δ = ±0.5 eV the quadratic estimate is 3.12 %, and the full formula gives a rise of 3.28 %. Because |G_nm| = πρ inside the band at every separation, the off-site magnitude rises by the same fraction. Over N = 4 sites the phase changes by −1.01 rad for the positive Δ and by the opposite amount for the negative one. A small response in magnitude accompanies a phase change of order one radian.

Change 4: stretch, looking from outside the band

Reasoning. I take ε = 2.5 eV, above the upper edge. The stretch pulls the edge away from me. There are no states at this energy to be squeezed together, so the argument of change 1 has nothing to act on. The upper half of the band moves away from ε and the lower half moves closer by as much. A pair of states at e₀ ± x, with 0 < x < 2t, contributes to G_nn in proportion to 1/(ε − x) + 1/(ε + x) = 2ε/(ε² − x²). The stretch reduces x for every pair, so G_nn weakens. The sign is thus opposite to change 2. The decay should also steepen, since |ε|/(2t) grows, and that costs an extra factor for every site crossed. In formulas,

S = N coth κa + 1/sinh² κa.

It is positive, so a smaller t means a smaller |G_nm|. Both terms shrink as κa grows, so the estimate from the initial S must overstate the fall.

Calculation. On site, S = 1.78 suggests a fall of 17.1 %, while the formula gives 13.5 %: G_nn goes from 0.667 to 0.576 eV⁻¹. The decay constant κa rises from 0.693 to 0.856 per site. For N = 4, S = 8.44 suggests a fall of 58.9 %, and the formula gives 54.9 %. The coupling across four sites loses more than half its size for a hopping change of 10 %.

Change 5: mirror the energy

Reasoning. I keep t and move from ε = +2.5 eV to ε = −2.5 eV. The distance to the nearest band edge is the same, so magnitudes cannot change. On site the sign flips, because G_nn carries s. Off site, the factor (−s)^N makes G alternate from site to site above the band and keep one sign below it. So the sign should flip for even N and survive for odd N.

Calculation. For N = 4, G goes from 0.0417 to −0.0417 eV⁻¹. For N = 3 it is −0.0833 eV⁻¹ before and −0.0833 eV⁻¹ after.

What I take away

Stretch, fixed filling: ρ up, as 1/t.
Stretch, fixed ε inside the band: ρ up, with initial sensitivity enhanced by 1/sin² ka.
Gate from the band centre: ρ up for both signs of Δ; phase odd in Δ.
Stretch, fixed ε outside the band: |G_nm| down, and more strongly for larger N.
Mirrored energy outside the band: same magnitude; sign flips for even N.

So "stretching raises G" has no answer until I say whether the energy lies inside or outside the band. For the size inside it, away from the band centre, I must also say whether filling or energy is held fixed.